# Why a Kane electron gas has more energy than 3kT/2

Electrons in a lightly doped InGaAs layer are heated by a field while the crystal stays near room temperature. A transport simulation follows them and reports their mean energy, measured from the bottom of the conduction band. How hot are they? A tempting reply is to multiply the mean energy by two and divide by $3k$. For electrons in this material that reply is wrong by a calculable amount, even when their energy distribution is perfectly thermal.

## The belief and its appeal

The belief is that a nondegenerate gas free to move in three dimensions has mean energy $3kT/2$, whatever the details of its band. It has a sound origin. In a parabolic band $E=p^2/2m$, the energy is a sum of three squares, and a Boltzmann distribution gives each square the mean $kT/2$. The mass cancels from the result, which suggests that a change of mass, even one that depends on energy, should not matter either.

It does matter. The cancellation holds for a constant mass because $E$ is then quadratic in $p$. In a narrow-gap III-V semiconductor the conduction band flattens away from the parabola as the energy rises. The simplest description is the Kane form

$$E(1+\alpha E)=\frac{p^2}{2m},\qquad \alpha>0. \tag{1}$$

Here $E$ is measured from the band edge, $\mathbf p=\hbar\mathbf k$ is the crystal momentum measured from the valley minimum, $m$ is the band-edge mass and $\alpha$ is a constant. I take one isotropic valley, a uniform gas without drift, and an occupation proportional to $e^{-E/kT}$. States are uniformly dense in momentum space, so the average of any quantity $A$ is

$$\langle A\rangle=\frac{\int A\,e^{-E/kT}\,d^3p}{\int e^{-E/kT}\,d^3p}.$$

## What equipartition really fixes

The group velocity is $\mathbf v=\nabla_{\mathbf p}E$. Differentiating both sides of (1) with respect to $\mathbf p$ gives $(1+2\alpha E)\mathbf v=\mathbf p/m$, so

$$\mathbf v=\frac{\mathbf p}{m(1+2\alpha E)}. \tag{2}$$

The Boltzmann factor has a simple derivative along any axis:

$$\frac{\partial}{\partial p_x}e^{-E/kT}=-\frac{v_x}{kT}\,e^{-E/kT}.$$

Solve this for $v_xe^{-E/kT}$, multiply by $p_x$ and integrate by parts:

$$\int p_xv_x\,e^{-E/kT}d^3p=-kT\int p_x\frac{\partial}{\partial p_x}e^{-E/kT}d^3p=kT\int e^{-E/kT}d^3p.$$

The surface term is absent because $E$ grows in proportion to $p$ at large $p$, as (1) shows, and the exponential then defeats every power of $p$. Division by the normalizing integral gives $\langle p_xv_x\rangle=kT$. Adding the three axes,

$$\langle\mathbf p\cdot\mathbf v\rangle=3kT. \tag{3}$$

Nothing was expanded in $\alpha$, so (3) is exact within the stated model. This is the law that survives. In a parabolic band $\mathbf p\cdot\mathbf v=p^2/m=2E$, and (3) becomes the familiar statement about energy. In a Kane band that last substitution is not available.

The pressure shows the same division. The one-electron partition function of a uniform gas is proportional to the volume $V$ for any $E(\mathbf p)$, so the free energy contains $-NkT\ln V$. With the band parameters held fixed, the pressure is $P=NkT/V$. The gas obeys the ideal-gas law, but its energy density is not $3P/2$.

## The excess

Use (2) and then (1) to write $\mathbf p\cdot\mathbf v$ in terms of energy:

$$\frac{\mathbf p\cdot\mathbf v}{2}=\frac{p^2/2m}{1+2\alpha E}=\frac{E(1+\alpha E)}{1+2\alpha E}.$$

Subtract this from $E$:

$$E-\frac{\mathbf p\cdot\mathbf v}{2}=\frac{E+2\alpha E^2-E-\alpha E^2}{1+2\alpha E}=\frac{\alpha E^2}{1+2\alpha E}. \tag{4}$$

This holds for each electron. Averaging it and inserting (3),

$$\langle E\rangle=\frac{3}{2}kT+\alpha\left\langle\frac{E^2}{1+2\alpha E}\right\rangle. \tag{5}$$

The second term is positive, so the mean energy exceeds $3kT/2$ for every $\alpha>0$. There is also a ceiling. From the same expression for $\mathbf p\cdot\mathbf v$,

$$\mathbf p\cdot\mathbf v-E=\frac{2E+2\alpha E^2-E-2\alpha E^2}{1+2\alpha E}=\frac{E}{1+2\alpha E}>0,$$

and therefore $\tfrac32kT<\langle E\rangle<3kT$.

For weak nonparabolicity the small parameter is $a=\alpha kT$. The correction in (5) already carries one factor of $\alpha$, so at leading order its average may be taken in the parabolic gas, with the denominator set to one. The parabolic density of states is proportional to $\sqrt E$. With $x=E/kT$,

$$\langle x^2\rangle_0=\frac{\int_0^\infty x^{5/2}e^{-x}dx}{\int_0^\infty x^{1/2}e^{-x}dx}=\frac{\Gamma(7/2)}{\Gamma(3/2)}=\frac52\cdot\frac32=\frac{15}{4}.$$

Hence

$$\langle E\rangle\simeq\frac32kT+\frac{15}{4}\alpha(kT)^2. \tag{6}$$

## The same answer from the density of states

The sign of the correction may look odd. At a given momentum, a Kane electron has less energy than a parabolic one. Why, then, is the mean energy higher? The reason is that the electrons do not stay at the same momenta.

The number of states below energy $E$ is proportional to $p^3$, hence to $[E(1+\alpha E)]^{3/2}$. Its derivative is the density of states,

$$g(E)\propto\sqrt{E(1+\alpha E)}\,(1+2\alpha E).$$

To first order, $\sqrt{1+ax}\,(1+2ax)\simeq1+\tfrac52ax$. The flatter band packs more states into each interval of energy, increasingly so at high energy. With $\langle x\rangle_0=\tfrac32$ and $\langle x^2\rangle_0=\tfrac{15}4$, the new mean is

$$\langle x\rangle\simeq\frac{\frac32+\frac52a\cdot\frac{15}{4}}{1+\frac52a\cdot\frac32}\simeq\frac32+\frac52a\left(\frac{15}{4}-\frac94\right)=\frac32+\frac{15}{4}a,$$

in agreement with (6).

The competition can be stated in numbers. By (1), $\langle p^2/2m\rangle=\langle E\rangle+\alpha\langle E^2\rangle$. In units of $kT$ this is $\tfrac32+\tfrac{15}4a+\tfrac{15}4a=\tfrac32+\tfrac{15}2a$ at first order. The spread to larger momenta thus contributes $+\tfrac{15}2a$, the lower energy at given momentum contributes $-\tfrac{15}4a$, and the spread wins.

The next order shows how far (6) can be trusted. Expand the average in (5):

$$\left\langle\frac{x^2}{1+2ax}\right\rangle\simeq\langle x^2\rangle-2a\langle x^3\rangle_0,\qquad\langle x^3\rangle_0=\frac72\cdot\frac{15}4=\frac{105}{8}.$$

The first average is now needed with the corrected density of states:

$$\langle x^2\rangle\simeq\frac{15}4+\frac52a\left(\frac{105}8-\frac{15}4\cdot\frac32\right)=\frac{15}4+\frac{75}4a.$$

The bracket in (5) is therefore $\tfrac{15}4+\left(\tfrac{75}4-\tfrac{105}4\right)a=\tfrac{15}4-\tfrac{15}2a$, and

$$\frac{\langle E\rangle}{kT}=\frac32+\frac{15}4a-\frac{15}2a^2+O(a^3). \tag{7}$$

The second-order term is $2a$ times the first and opposite in sign. Leading order overstates the excess by roughly that fraction when $a$ is small.

## From weak to strong nonparabolicity

The mean can also be found in closed form. Completing the square in (1) gives $(1+2\alpha E)^2=1+2\alpha p^2/m$. This suggests the variable $\theta$ defined by

$$1+2\alpha E=\cosh\theta,\qquad p=\sqrt{\frac{m}{2\alpha}}\,\sinh\theta.$$

With $z=1/(2a)$, the Boltzmann exponent is $E/kT=z(\cosh\theta-1)$. Since $p^2dp\propto\sinh^2\theta\cosh\theta\,d\theta$, the normalizing integral is proportional to $e^zJ(z)$, where

$$J(z)=\int_0^\infty\sinh^2\theta\cosh\theta\,e^{-z\cosh\theta}d\theta=\frac1z\int_0^\infty\cosh2\theta\,e^{-z\cosh\theta}d\theta=\frac{K_2(z)}z.$$

The middle step integrates $\sinh\theta\,e^{-z\cosh\theta}$ by parts and uses $(\sinh\theta\cosh\theta)'=\cosh2\theta$. The last is the integral definition of the modified Bessel function $K_2$. The mean of $\cosh\theta$ is $-d\ln J/dz$. With the standard relation $K_2'=-K_1-2K_2/z$, this equals $3/z+K_1/K_2$, so

$$\frac{\langle E\rangle}{kT}=z\left(\langle\cosh\theta\rangle-1\right)=3+z\left[\frac{K_1(z)}{K_2(z)}-1\right]. \tag{8}$$

For strong nonparabolicity $z\to0$, where $K_1\simeq1/z$ and $K_2\simeq2/z^2$. Then $\langle E\rangle/kT\to3$. The band has become linear, $E\propto p$, so $\mathbf p\cdot\mathbf v=E$ and the whole of (3) is energy. At $a=100$ the computed mean is $2.995\,kT$. That value lies far outside the range of a real conduction band described by (1), but it shows what the correction is leading towards: the passage from a quadratic to a linear dispersion.

## A number for InGaAs

Take rough typical values for InGaAs lattice-matched to InP: $m=0.041\,m_0$, $\alpha=1.2$ /eV and an electron density of $10^{15}$ cm$^{-3}$. At 300 K, $kT=25.852$ meV, so $a=1.2\times0.025852=0.0310$. The belief predicts

$$\tfrac32kT=38.78\ \text{meV}.$$

The leading correction is

$$\tfrac{15}4\times1.2\ \text{eV}^{-1}\times(0.025852\ \text{eV})^2=3.01\ \text{meV}.$$

Two orders give 2.82 meV, and the full average gives 2.83 meV. The mean energy is thus 41.61 meV, which is 7.3% above $3kT/2$.

Now let the electrons be heated to 600 K, with a Maxwellian energy distribution assumed and the band parameters unchanged. This is an idealization. At $10^{15}$ cm$^{-3}$ a rough estimate puts electron-electron collisions about two orders of magnitude below the optical-phonon scattering rate, so a real field-heated gas at this density need not be Maxwellian. The two rates become comparable only near $10^{17}$ cm$^{-3}$ or above, where degeneracy (treated below) also matters. Then $a=0.0620$. The belief gives 77.56 meV and the full average 88.21 meV. The excess is 10.65 meV, or 13.7% of $3kT/2$; leading order gives 12.03 meV. Doubling the temperature has multiplied the excess by a little less than four, as the negative second-order term requires.

A thermometer built on the belief reports $T_E=2\langle E\rangle/3k$. At a true 300 K it reads

$$T_E=300\ \text{K}\times\frac{41.61}{38.78}=322\ \text{K},$$

and at a true 600 K it reads 682 K. It also exaggerates the heating, since it shows a rise of about 360 K where the true rise is 300 K.

There are two cures. If the simulation stores momentum and velocity, $\langle\mathbf p\cdot\mathbf v\rangle/3k$ returns 300 K and 600 K for the gas without drift, as (3) requires. If only the mean energy $u=\langle E\rangle$ is known, (6) is a quadratic equation for $kT$:

$$\frac{15}4\alpha(kT)^2+\frac32kT-u=0.$$

Its positive root is

$$kT\simeq\frac{\sqrt{1+20\alpha u/3}-1}{5\alpha}. \tag{9}$$

For $u=41.61$ meV this gives 299 K, and for $u=88.21$ meV it gives 592 K. Both are slightly low because leading order assigns too much of the energy to the excess. For better accuracy at the higher temperature, (8) can be solved numerically for $T$.

## Four quantities that used to be one

In a parabolic band, $p^2/2m$, $E$, $\mathbf p\cdot\mathbf v/2$ and $mv^2/2$ are the same quantity. In a Kane band they separate, and it is easy to average one while meaning another. Three of the means are already known. For the fourth, (2) gives

$$\frac{mv^2}2=\frac{E(1+\alpha E)}{(1+2\alpha E)^2}\simeq E+\alpha E^2-4\alpha E^2=E-3\alpha E^2.$$

Its mean in units of $kT$ is $\tfrac32+\tfrac{15}4a-\tfrac{45}4a=\tfrac32-\tfrac{15}2a$. The results are listed below; the last column gives the full averages, not the first-order values.

| Quantity | Mean$/kT$, first order | At 300 K (meV) |
|---|---|---|
| $p^2/2m$ | $3/2+15a/2$ | 45.06 |
| $E$ | $3/2+15a/4$ | 41.61 |
| $\mathbf p\cdot\mathbf v/2$ | $3/2$ | 38.78 |
| $mv^2/2$ | $3/2-15a/2$ | 33.61 |

The last row has a direct consequence for transport. The mean square velocity is 13% below the value $3kT/m$ that the band-edge mass would suggest, so the root-mean-square thermal speed is about 7% lower. The gas has more energy than a parabolic gas at the same temperature, yet it moves more slowly.

## When the correction is not the whole story

The derivation of (3) used the Boltzmann factor. For Fermi statistics with chemical potential $\mu$, the occupation can be written as

$$f=-kT\frac{d}{dE}L,\qquad L=\ln\left(1+e^{(\mu-E)/kT}\right).$$

The same integration by parts gives

$$\langle\mathbf p\cdot\mathbf v\rangle=3kT\,\frac{\int L\,d^3p}{\int f\,d^3p}>3kT.$$

The inequality follows from $\ln(1+y)>y/(1+y)$ for $y>0$, with $y=e^{(\mu-E)/kT}$. Degeneracy therefore raises $\langle\mathbf p\cdot\mathbf v\rangle$ itself, whereas in the Boltzmann gas nonparabolicity leaves it alone. The size of the degenerate rise at a given density does depend on $\alpha$. Relation (4) still holds, because it concerns each electron separately.

At 300 K and $10^{15}$ cm$^{-3}$, Fermi statistics raise the mean energy by 0.03 meV, about 1% of the nonparabolic excess. At $10^{17}$ cm$^{-3}$ the rise is 3.0 meV, slightly more than the excess itself, and $\langle\mathbf p\cdot\mathbf v\rangle$ rises by 5.5 meV. At that density neither $\langle E\rangle$ nor $\langle\mathbf p\cdot\mathbf v\rangle$ gives the temperature without a degenerate calculation.

Two further omissions belong to the band. The four L valleys, taken as parabolic and placed roughly 0.55 eV above the band edge with a mass of about $0.30\,m_0$ each, are practically empty at 300 K. At 600 K, if they share the temperature and chemical potential of the main valley, they hold 0.15% of the electrons. Each of these carries so much energy that the mean rises by 0.8 meV, about 8% of the excess. This contribution grows quickly with electron temperature, and it depends exponentially on the rough offset: with 0.50 eV instead of 0.55 eV the valleys hold 0.40% of the electrons and the rise is 2.0 meV, 18% of the excess.

The Kane form is itself an approximation. A fuller $\mathbf k\cdot\mathbf p$ description is the secular equation

$$E=\frac{p^2}{2m_0}\left[1+\frac{E_P}{3}\left(\frac{2}{E+E_g}+\frac{1}{E+E_g+\Delta}\right)\right],$$

with a gap $E_g=0.74$ eV and a spin-orbit splitting $\Delta=0.33$ eV (both rough values). The coupling energy $E_P$ is chosen to reproduce the band-edge mass $m$. The 1 in the bracket is the free-electron term, kept here for the conduction band and omitted for the valence bands. Expanding $p^2/2m$ to second order in $E$ gives $\alpha=1.19$ /eV at the band edge. Compared with (1) at $\alpha=1.2$ /eV, this equation lowers the mean energy by 0.05 meV at 300 K and by 0.3 meV at 600 K, which is 2 to 3% of the excess. This close agreement belongs to this particular form of the equation, in which the fit gives $E_P=19.3$ eV. Keeping the free-electron term in the valence bands as well gives $\alpha=1.14$ /eV and lowers the excess by 6 to 8%. Taking $E_P=22$ eV instead, with the 1 in the bracket replaced by a constant remote-band term that restores the same mass, gives $\alpha=1.36$ /eV and raises the excess by about 15%. An error in $\alpha$ enters the leading-order excess in direct proportion, so the InGaAs numbers are only as good as the value of $\alpha$.

The example describes a thick, lightly doped layer. A transistor channel is a different case, because the thermal wavelength $h/\sqrt{2\pi mkT}$ is 21 nm at 300 K and a channel about 10 nm thick is not three-dimensional. Consider the opposite limit, a strictly two-dimensional gas obeying (1). The number of states below $E$ is now proportional to $p^2$, so the density of states is proportional to $1+2\alpha E$, and

$$\frac{\langle E\rangle}{kT}=\frac{\int_0^\infty x(1+2ax)e^{-x}dx}{\int_0^\infty(1+2ax)e^{-x}dx}=\frac{1+4a}{1+2a}\simeq1+2a.$$

For the same $\alpha$ at 300 K this is $1.058\,kT$, an excess of 5.8% over the parabolic value $kT$. The coefficient $15/4$ has become 2. In a real quantum well each subband has its own edge and its own nonparabolicity, and a channel in its on state can be degenerate, so even this figure indicates only the size of the effect.

Finally, a strong field produces drift and can distort the distribution away from a Maxwellian. The quantity $\langle\mathbf p\cdot\mathbf v\rangle/3k$ can still be computed, but it then includes the drift and is a definition of temperature, not a consequence of equilibrium. The drift part is not small. For a displaced Maxwellian $e^{-(E-\mathbf u\cdot\mathbf p)/kT}$ at 600 K with $u=2\times10^7$ cm/s, $\langle\mathbf p\cdot\mathbf v\rangle/3k$ reads 649 K and the mean energy rises by 8 meV, comparable to the nonparabolic excess. For that distribution the integration by parts that led to (3) gives $\langle\mathbf p\cdot(\mathbf v-\mathbf u)\rangle=3kT$, so the drift can be removed. The numerical output below gives the main equilibrium values of the example to more digits; the drift figures, the 0.50 eV offset and the alternative $\mathbf k\cdot\mathbf p$ fits are not listed in it.

## Computed values

```
band-edge mass: 0.041 m0
alpha: 1.20 /eV
density: 1.0e+15 cm^-3
gap, spin-orbit splitting: 0.74, 0.33 eV
L valleys: 4, offset 0.55 eV, mass 0.30 m0 each
first-order coefficients of a (units kT):
  p^2/2m, E, p.v/2, mv^2/2: 7.500, 3.750, 0.000, -7.500
second-order coefficient for E: -7.49
<E>/kT at a = 100: 2.9950
alpha from k.p secular equation: 1.193 /eV
--- electron temperature 300 K ---
kT: 25.852 meV;  a = alpha kT: 0.03102
3kT/2: 38.778 meV
<p^2/2m>: 45.056 meV
<E>: 41.606 meV
<p.v>/2: 38.778 meV
<mv^2/2>: 33.613 meV
<p.v>/kT: 3.00000
excess of <E>, full: 2.828 meV
excess, leading order: 3.007 meV
excess, two orders: 2.821 meV
excess relative to 3kT/2: 7.29 %
T from 2<E>/3k: 321.9 K
T from inverted leading-order law: 298.8 K
T from <p.v>/3k: 300.0 K
strictly 2D gas: <E>/kT = 1.0584
parabolic Nc: 2.083e+17 cm^-3
Fermi shift of <E>, 1e+15 cm^-3: 0.031 meV
Fermi shift of <E>, 1e+17 cm^-3: 3.035 meV
Fermi shift of <p.v>, 1e+17 cm^-3: 5.461 meV
L-valley fraction: 4.07e-08
L-valley shift of <E>: 2.23e-05 meV
k.p minus Kane <E>: -0.052 meV
thermal wavelength: 21.3 nm
--- electron temperature 600 K ---
kT: 51.704 meV;  a = alpha kT: 0.06204
3kT/2: 77.556 meV
<p^2/2m>: 103.598 meV
<E>: 88.206 meV
<p.v>/2: 77.556 meV
<mv^2/2>: 59.354 meV
<p.v>/kT: 3.00000
excess of <E>, full: 10.650 meV
excess, leading order: 12.030 meV
excess, two orders: 10.537 meV
excess relative to 3kT/2: 13.73 %
T from 2<E>/3k: 682.4 K
T from inverted leading-order law: 591.8 K
T from <p.v>/3k: 600.0 K
strictly 2D gas: <E>/kT = 1.1104
parabolic Nc: 5.892e+17 cm^-3
Fermi shift of <E>, 1e+15 cm^-3: 0.020 meV
Fermi shift of <E>, 1e+17 cm^-3: 2.006 meV
Fermi shift of <p.v>, 1e+17 cm^-3: 3.333 meV
L-valley fraction: 1.52e-03
L-valley shift of <E>: 8.22e-01 meV
k.p minus Kane <E>: -0.310 meV
thermal wavelength: 15.0 nm
```
